LOGARITHMIC PARAMAGNON MASS ENHANCEMENT

Result to derive

m*/m = 1 + (9/2) Ī ln[1 + pc² Ī / (12(1 − Ī))], Ī = I N

Conventions
- ħ = 1. Temperature is zero, so Matsubara frequencies are continuous.
- N is the density of states at the Fermi energy per spin and per volume. I is an energy times a volume, so Ī is a pure number.
- p = q/kF is a wave number in units of the Fermi wave number. pc is the cutoff in the same units.
- σ is the vector of Pauli matrices. The spin density m has z component (n↑ − n↓)/2.
- ξ = ε − EF is the band energy from the Fermi level.

Premises
P1. Three-dimensional paramagnetic metal, parabolic band of mass m, contact energy density I n↑n↓ with 0 < Ī < 1.
P2. The spin response is that of free electrons in the Hartree–Fock molecular field (RPA).
P3. The self-energy is the first-order exchange term of the interaction carried by one spin fluctuation. The density channel is left out.
P4. In the self-energy, N is constant over the band, the band edges are sent to ±∞ symmetrically, and the momentum transfer is taken between points on the Fermi sphere.
P5. Transfers with p ≤ pc ≤ 2 are kept, and the static response is used in its long-wavelength form.

1. Enhanced spin response

A spin-up electron has the mean-field energy I n↓ = I(n/2 − m_z). The contact interaction is invariant under spin rotation, so the spin-dependent part for any direction is

−I m·σ. (1)

Apply an external term −h·σ. Free electrons answer with m = χ₀h, where χ₀ is the Lindhard function for one spin. By (1) the electrons feel h + I m instead of h:

m = χ₀(h + I m), hence m = χh with χ = χ₀/(1 − Iχ₀). (2)

At q → 0 in the static case χ₀ = N. The uniform susceptibility is therefore enhanced by

S = 1/(1 − Ī). (3)

2. Static Lindhard function at small q

With f the Fermi occupation,

χ₀(q,0) = ∫d³k/(2π)³ (f_k − f_{k+q})/(ε_{k+q} − ε_k).

Substituting k → −k − q in the second term makes it equal to the first, both as principal values. Write k = s kF, let μ be the cosine between k and q, and use N = m kF/(2π²). Then χ₀(q,0) = N u(p) with

u = 2 ∫₀¹ s² ds ∫₋₁¹ dμ/(p² + 2spμ) = (1/p) ∫₀¹ s L(s) ds, L = ln|(2s + p)/(2s − p)|.

Since dL/ds = −4p/(4s² − p²), the function (4s² − p²)L/8 + ps/2 has the derivative sL. It is continuous at s = p/2 and vanishes at s = 0. Its value at s = 1 gives

u(p) = 1/2 + [(4 − p²)/(8p)] ln|(2 + p)/(2 − p)|. (4)

For p < 2 put x = p/2 and expand the logarithm in odd powers of x. Collecting equal powers,

u = 1 − Σₙ x²ⁿ/(4n² − 1), n = 1, 2, 3, …
  = 1 − p²/12 − O(p⁴). (5)

All terms of the sum are positive, so u ≤ 1 − p²/12. At long wavelength (2) becomes

χ(q,0) ≈ N/(1 − Ī + Ī p²/12) = S N/(1 + q²ℓ²), ℓ² = Ī/[12(1 − Ī)kF²] = (S − 1)/(12kF²). (6)

Here the numerator u has been set to 1. Section 6 gives the effect of this step. The length ℓ is the static correlation length of the spin fluctuations.

3. Interaction carried by a paramagnon

By (1) an electron with Pauli matrices σ′ has the coupling −I m·σ′ to the medium. Here m is one half of the density of the medium electrons' Pauli matrices. The source therefore acts as a field h = (I/2)σ′. The medium responds with m = (I/2)χσ′, and a second electron sees −I m·σ. The induced interaction is

V = −(I²/2) χ(q,iν) σ·σ′. (7)

The exchange term of an interaction V is −∫VG, with G the electron propagator. In the paramagnetic state G is proportional to the unit matrix in spin space, so the spin factor is

Σₐ σₐGσₐ = 3G, a = x, y, z.

The two minus signs cancel:

Σ(k,iω) = (3/2) I² ∫dω′/(2π) ∫d³k′/(2π)³ χ(k − k′, iω − iω′)/(iω′ − ξ′). (8)

The factor 3 counts one longitudinal and two transverse fluctuations.

4. Frequency slope of the self-energy

By P4 the momentum integral splits into N∫dξ′ and an average ⟨…⟩ over directions on the Fermi sphere. In

1/(iω′ − ξ′) = −(iω′ + ξ′)/(ω′² + ξ′²)

the part odd in ξ′ integrates to zero, and the rest gives −iπ sgn ω′. Let X(ν) = ⟨χ(q,iν)⟩ and ν = ω − ω′:

Σ(iω) = −(3i/4) N I² ∫dν X(ν) sgn(ω − ν). (9)

X is even in ν. For ω > 0 the contributions from ν < −ω and ν > ω cancel, which leaves 2∫X dν from 0 to ω:

Σ(iω) = −(3i/2) N I² ∫₀^ω X(ν) dν. (10)

The limit ω → 0 requires X to be continuous at ν = 0. With Δ = ε_{k+q} − ε_k,

χ₀(q,iν) = ∫d³k/(2π)³ (f_k − f_{k+q}) Δ/(Δ² + ν²).

The product (f_k − f_{k+q})Δ is never negative, so χ₀ is even in ν and largest at ν = 0, where it is at most N by (5). Hence 0 ≤ χ ≤ S N for all ν. At each q > 0, χ tends to its static value as ν → 0. By dominated convergence X(ν) → X(0), and (10) gives

Σ(iω) → −iλω, λ = (3/2) N I² ⟨χ(q,0)⟩. (11)

The slope thus needs the static response alone, although the interaction is retarded.

The inverse propagator is now iω − ξ − Σ = iω(1 + λ) − ξ. Continued to real frequency, it vanishes at ω = ξ/(1 + λ). The Fermi wave number is unchanged and the velocity is divided by 1 + λ, so

m*/m = 1 + λ. (12)

5. Average over the Fermi sphere

For two points on the sphere with cosine μ between them, p² = 2(1 − μ), so |dμ| = p dp. The average (1/2)∫dμ becomes (1/2)∫p dp, cut at pc. Insert (6) in (11):

λ = (3/4) Ī² ∫₀^pc p dp/(1 − Ī + Ī p²/12). (13)

With A = 1 − Ī and B = Ī/12 the integral is

∫₀^pc p dp/(A + Bp²) = [1/(2B)] ln(1 + B pc²/A) = (6/Ī) ln[1 + pc² Ī/(12(1 − Ī))].

The prefactor is (3/4)Ī² · 6/Ī = (9/2)Ī, and (12) yields

m*/m = 1 + (9/2) Ī ln[1 + pc² Ī/(12(1 − Ī))]. (14)

6. Growth with the Stoner factor

From (3), Ī = 1 − 1/S and Ī/(1 − Ī) = S − 1. Therefore

m*/m = 1 + (9/2)(1 − 1/S) ln[1 + pc²(S − 1)/12]. (15)

The argument of the logarithm equals 1 + (pc kF ℓ)². For S → ∞ at fixed pc,

m*/m = (9/2) ln S + 1 + (9/2) ln(pc²/12) + terms that vanish. (16)

The linear specific-heat coefficient γ of the quasiparticles is proportional to their density of states N(1 + λ), so γ/γ₀ = m*/m, with γ₀ the value at λ = 0. Thus γ grows as ln S while the uniform χ grows as S. The ratio χ/γ diverges as S/ln S.

The origin is the measure p dp in (13). At Ī = 1 the static response varies as 1/p², and the integral diverges logarithmically at small p. For Ī < 1 the divergence is cut off at p of order 1/(kFℓ).

Effect of the numerator. Keep u = 1 − p²/12 in the numerator of χ too. Since u/(1 − Īu) = [1/(1 − Īu) − 1]/Ī, the result changes to

λ′ = (9/2) ln[1 + pc² Ī/(12(1 − Ī))] − (3/8) Ī pc². (17)

For Ī → 1 the difference λ′ − λ tends to −3pc²/8. It stays finite, so the coefficient 9/2 of ln S is unchanged.

7. Numerical illustration: a model paramagnet with the cell of Ni₃Al

The lattice constant of L1₂ Ni₃Al is a = 3.572 Å (compiled value, listed by "Tensorial elastic properties and stability of inte…", temperature not stated). It sets the length scale of the model. Assumed parameters are z = 1 conduction electron per cube a³ in one parabolic band, the cutoff pc = 1, and two Stoner factors, S = 10 and S = 100. The results belong to this model.

The Fermi wave number is kF = (3π²z)^(1/3)/a = 0.866 Å⁻¹. Equations (3), (6) and (15) give:

S = 10: Ī = 0.900, ℓ = 1.00 Å, m*/m = 3.27
S = 100: Ī = 0.990, ℓ = 3.32 Å, m*/m = 10.9

From the first case to the second, χ grows by a factor of 10 and γ by a factor of 3.34. The correlation length remains below one lattice constant in both cases.

With the full u(p) of (4) in numerator and denominator and the same cutoff, numerical integration gives m*/m = 3.16 and 10.5. Both values lie below those of (15), as they must, because u ≤ 1 − p²/12 ≤ 1.